# Spin polarisation by circularly polarised light in a GaAs-type semiconductor: verification in Python

```python
"""
Result under test: light adding +1 unit of angular momentum along z excites
electrons from p-like valence states to s-like conduction states with
spin polarisation P = (up - down)/(up + down) = -1/2 at the gap, and
  P = -(g_h + g_l - 2 g_so) / (2 (g_h + g_l + g_so))
for bands of fixed j, which holds at small k. Light-hole/split-off mixing
grows with k and changes P at higher photon energies.
g_h, g_l, g_so: joint densities of states of the heavy-hole,
light-hole and split-off bands. Delta: spin-orbit splitting at k = 0.
The dipole integral is independent of k; electron-hole attraction and
spin relaxation are left out.
"""
import numpy as np
from scipy.constants import physical_constants
from sympy import Rational
from sympy.physics.quantum.cg import CG

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Angular quadrature, used for dipole integrals and for directions of k
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(10)
phi_nodes = 2 * np.pi * np.arange(12) / 12
cos_t, phi = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
solid_angle = cos_weights[:, None] * np.full_like(phi, 2 * np.pi / 12)

# Dipole amplitudes <s|(x+iy)/(sqrt(2) r)|p,m>, m = +1, 0, -1
s_orbital = 1 / np.sqrt(4 * np.pi)
p_orbitals = [
    -np.sqrt(3 / (8 * np.pi)) * sin_t * np.exp(1j * phi),
    np.sqrt(3 / (4 * np.pi)) * cos_t,
    np.sqrt(3 / (8 * np.pi)) * sin_t * np.exp(-1j * phi),
]
light = sin_t * np.exp(1j * phi) / np.sqrt(2)
amplitudes = np.array([np.sum(solid_angle * s_orbital * light * p)
                       for p in p_orbitals])
assert np.max(np.abs(amplitudes[:2])) < 1e-12
assert abs(abs(amplitudes[2])**2 - 1 / 3) < 1e-12
amplitudes_scaled = amplitudes / abs(amplitudes[2])
dipole = np.kron(amplitudes_scaled[None, :], np.eye(2))

# Orbital and spin angular momentum; basis (m = 1, 0, -1) x (up, down)
L_plus = np.sqrt(2) * np.diag([1.0, 1.0], 1)
L_x = (L_plus + L_plus.T) / 2
L_y = (L_plus - L_plus.T) / 2j
L_z = np.diag([1.0, 0.0, -1.0])
S_x = np.array([[0, 1], [1, 0]]) / 2
S_y = np.array([[0, -1j], [1j, 0]]) / 2
S_z = np.diag([0.5, -0.5])
L_dot_S = sum(np.kron(a, b) for a, b in
              ((L_x, S_x), (L_y, S_y), (L_z, S_z)))
J_z = np.kron(L_z, np.eye(2)) + np.kron(np.eye(3), S_z)
H_spin_orbit = 2 / 3 * L_dot_S  # energies in units of Delta

# Zone-centre states; a small J_z term only separates the m_j labels
_, states = np.linalg.eigh(H_spin_orbit + 0.01 * J_z)
rates = np.abs(dipole @ states)**2
half = Rational(1, 2)
labels = [(half, -half), (half, half), (3 * half, -3 * half),
          (3 * half, -half), (3 * half, half), (3 * half, 3 * half)]
for column, (j, m_j) in enumerate(labels):
    for row, spin in enumerate((half, -half)):
        coefficient = float(CG(1, -1, half, spin, j, m_j).doit())
        assert abs(rates[row, column] - coefficient**2) < 1e-10
heavy_rate, light_rate, split_rate = rates[1, 2], rates[0, 3], rates[0, 0]
assert np.allclose([heavy_rate, light_rate, split_rate],
                   [1, 1 / 3, 2 / 3], atol=1e-10)


def polarisation(up_down):
    return (up_down[0] - up_down[1]) / (up_down[0] + up_down[1])


P_gap = polarisation(rates[:, 2:].sum(axis=1))
P_all = polarisation(rates.sum(axis=1))
assert abs(P_gap + 0.5) < 1e-10 and abs(P_all) < 1e-10


def band_generation(kappa):
    """Direction-averaged total and z-spin signal of each band pair.

    kappa is the downward shift, in units of Delta, of the p orbital
    pointing along k. Rows: heavy, light, split-off.
    """
    result = np.zeros((3, 2))
    for c, s, f, w in zip(cos_t.ravel(), sin_t.ravel(), phi.ravel(),
                          solid_angle.ravel()):
        L_k = s * np.cos(f) * L_x + s * np.sin(f) * L_y + c * L_z
        H_k = -kappa * np.kron(np.eye(3) - L_k @ L_k, np.eye(2))
        energies, vectors = np.linalg.eigh(H_spin_orbit + H_k)
        for band, pair in enumerate((slice(4, 6), slice(2, 4), slice(0, 2))):
            excited = dipole @ vectors[:, pair]
            up, down = np.sum(np.abs(excited)**2, axis=1)
            result[band] += w / (4 * np.pi) * np.array([up + down, up - down])
    return result, energies[4] - energies[2]


small_k, _ = band_generation(1e-6)
expected = np.array([[2 / 3, -1 / 3], [2 / 3, -1 / 3], [2 / 3, 2 / 3]])
assert np.allclose(small_k, expected, atol=1e-5)
P_bands = small_k[:, 1] / small_k[:, 0]

# Direction-resolved heavy-hole rates against the rotation formula
for angle in (0.4, 1.1, 2.3):
    L_k = np.sin(angle) * L_x + np.cos(angle) * L_z
    S_k = np.sin(angle) * S_x + np.cos(angle) * S_z
    H_k = -1e-4 * np.kron(np.eye(3) - L_k @ L_k, np.eye(2))
    _, vectors = np.linalg.eigh(H_spin_orbit + H_k)
    excited = dipole @ vectors[:, 4:6]
    _, spin_axes = np.linalg.eigh(S_k)
    against, along = np.sum(np.abs(spin_axes.conj().T @ excited)**2, axis=1)
    c = np.cos(angle)
    assert abs(along - ((1 - c) / 2)**2) < 1e-8
    assert abs(against - ((1 + c) / 2)**2) < 1e-8
    density = excited @ excited.conj().T
    assert abs(2 * np.trace(S_z @ density).real + c**2) < 1e-8

# Zero condition with unequal heavy and light densities of states
weights = np.array([1.4, 0.6, 1.0])
total, signal = weights @ small_k
assert abs(signal / total) < 1e-5

# Equal absorbed totals of the two multiplets do not give zero
split_scale = small_k[:2, 0].sum() / small_k[2, 0]
total, signal = np.array([1, 1, split_scale]) @ small_k
P_equal_absorption = signal / total
assert abs(P_equal_absorption - 0.25) < 1e-5

# Stronger mixing: light and split-off change, heavy and the full sum do not
mixed, mixed_splitting = band_generation(0.3)
P_mixed = mixed[:, 1] / mixed[:, 0]
assert abs(P_mixed[0] + 0.5) < 1e-10
assert abs(mixed[:, 1].sum()) < 1e-10
assert abs(P_mixed[1] + 0.5) > 1e-3

# Worked example: parabolic bands with round model parameters
delta_ev = 0.30
mass_c = 0.07
mass_v = np.array([0.50, 0.08, 0.15])
reduced = mass_c * mass_v / (mass_c + mass_v)
offsets_ev = np.array([0.0, 0.0, delta_ev])


def formula_P(excess_ev, mu):
    g = mu**1.5 * np.sqrt(np.maximum(excess_ev - offsets_ev, 0))
    return -(g[0] + g[1] - 2 * g[2]) / (2 * g.sum())


k_grid = (np.arange(2_000_000) + 0.5) * 1e-7  # inverse bohr


def counted_P(excess_ev, mu, window_ev=0.01):
    """Count k-space volume in an energy window, then add band signals."""
    counts = []
    for m, offset in zip(mu, offsets_ev):
        low = (excess_ev - offset - window_ev / 2) / HARTREE_EV
        high = (excess_ev - offset + window_ev / 2) / HARTREE_EV
        transition = k_grid**2 / (2 * m)
        chosen = (transition >= low) & (transition < high)
        counts.append(np.sum(k_grid[chosen]**2))
    total_rate, spin_signal = np.array(counts) @ small_k
    return spin_signal / total_rate


equal_mu = np.full(3, 0.05)
table = []
for excess in (0.10, 0.35, 0.40, 0.60, 1.20):
    row = [excess]
    for mu in (reduced, equal_mu):
        value = formula_P(excess, mu)
        # Finite energy window and finite k spacing set this tolerance
        assert abs(value - counted_P(excess, mu)) < 1e-3
        row.append(value)
    if excess > delta_ev:
        r = np.sqrt(1 - delta_ev / excess)
        assert abs(row[2] + (1 - r) / (2 + r)) < 1e-12
    table.append(row)
g_limit = reduced**1.5
P_limit = -(g_limit[0] + g_limit[1] - 2 * g_limit[2]) / (2 * g_limit.sum())
assert abs(P_limit - formula_P(1e8, reduced)) < 1e-6

print("Zone-centre rates, relative to the heavy-hole rate (no unit)")
print(f"  heavy hole to spin down: {heavy_rate:.4f}")
print(f"  light hole to spin up:   {light_rate:.4f}")
print(f"  split-off to spin up:    {split_rate:.4f}")
print(f"  heavy/light ratio:       {heavy_rate / light_rate:.4f}")
print(f"  split-off/light ratio:   {split_rate / light_rate:.4f}")
print(f"P at the gap: {100 * P_gap:.2f} per cent")
print(f"|P| with all six states equally weighted: "
      f"{100 * abs(P_all):.2f} per cent")
print("Direction-averaged small-k generation (no unit)")
for name, values, P in zip(("heavy", "light", "split-off"), small_k, P_bands):
    print(f"  {name}: total {values[0]:.4f}, "
          f"spin signal {values[1]:.4f}, P {P:.4f}")
print(f"P for equal total absorption by j=3/2 and j=1/2: "
      f"{100 * P_equal_absorption:.2f} per cent")
print("Model parameters")
print(f"  spin-orbit splitting: {delta_ev:.2f} eV")
print(f"  conduction mass: {mass_c:.2f} electron masses")
for name, m, mu in zip(("heavy", "light", "split-off"), mass_v, reduced):
    print(f"  {name}: mass {m:.2f}, reduced mass {mu:.5f} electron masses")
print(f"  equal-mass comparison: reduced mass {equal_mu[0]:.2f} "
      "electron masses")
print("Photon energy above gap (eV); P, model masses; P, equal masses (%)")
for excess, P_model, P_equal in table:
    print(f"  {excess:.2f}; {100 * P_model:.2f}; {100 * P_equal:.2f}")
print(f"High-energy limit of parabolic formula, model masses: "
      f"{100 * P_limit:.2f} per cent")
print("Six-band mixing example, orbital shift 0.30 Delta")
print(f"  heavy-light splitting: {mixed_splitting:.4f} Delta")
for name, P in zip(("heavy", "light", "split-off"), P_mixed):
    print(f"  {name} P: {100 * P:.2f} per cent")
print("checks complete")
```

It prints:

```
Zone-centre rates, relative to the heavy-hole rate (no unit)
  heavy hole to spin down: 1.0000
  light hole to spin up:   0.3333
  split-off to spin up:    0.6667
  heavy/light ratio:       3.0000
  split-off/light ratio:   2.0000
P at the gap: -50.00 per cent
|P| with all six states equally weighted: 0.00 per cent
Direction-averaged small-k generation (no unit)
  heavy: total 0.6667, spin signal -0.3333, P -0.5000
  light: total 0.6667, spin signal -0.3333, P -0.5000
  split-off: total 0.6667, spin signal 0.6667, P 1.0000
P for equal total absorption by j=3/2 and j=1/2: 25.00 per cent
Model parameters
  spin-orbit splitting: 0.30 eV
  conduction mass: 0.07 electron masses
  heavy: mass 0.50, reduced mass 0.06140 electron masses
  light: mass 0.08, reduced mass 0.03733 electron masses
  split-off: mass 0.15, reduced mass 0.04773 electron masses
  equal-mass comparison: reduced mass 0.05 electron masses
Photon energy above gap (eV); P, model masses; P, equal masses (%)
  0.10; -50.00; -50.00
  0.35; -27.58; -26.16
  0.40; -21.71; -20.00
  0.60; -12.89; -10.82
  1.20; -6.94; -4.67
High-energy limit of parabolic formula, model masses: -2.40 per cent
Six-band mixing example, orbital shift 0.30 Delta
  heavy-light splitting: 0.1783 Delta
  heavy P: -50.00 per cent
  light P: -46.55 per cent
  split-off P: 96.55 per cent
checks complete
```
